# Why hydrogen-limited interface depassivation follows one-quarter and one-sixth power laws

**Q:** An interface has bonds passivated by hydrogen, and stress breaks them. If each bond breaks at a constant rate, the trap density should grow linearly in time. Where could a fractional power come from?

**A:** From the released hydrogen, which can return and heal a trap. Let $N_0$ be the areal density of initially passivated bonds, $N(t)$ the density of broken ones, and $H(x,t)$ the concentration of atomic hydrogen at distance $x$ from the interface. The model is

$$\frac{dN}{dt}=k_F(N_0-N)-k_R\,N\,H(0,t),\qquad N(0)=0 .$$

Here $k_F$ is in s⁻¹ and $k_R$ in m³/s. The model averages $H$ along the interface, so a released atom is shared by all traps rather than tied to the one it left. This requires hydrogen to spread sideways over the typical distance between traps, about $N^{-1/2}$, quickly enough to keep $H(0,t)$ uniform along the interface. Your linear law is the start of this process: while $N$ and $H(0,t)$ are small, $N\simeq k_FN_0t$. Later, healing nearly cancels breaking. The net rate is then set by how fast hydrogen leaves the interface.

**Q:** "Nearly cancels" needs an equation.

**A:** Suppose $N\ll N_0$ and $dN/dt\ll k_FN_0$. Dropping the small terms leaves $k_FN_0=k_RNH(0,t)$, or

$$N\,H(0,t)=KN_0,\qquad K=\frac{k_F}{k_R}. \tag{1}$$

$K$ is a concentration. More traps mean a lower surface concentration of hydrogen, and therefore a weaker drive for its escape. This feedback slows the growth. Both assumptions have to be checked once $N(t)$ is known.

**Q:** Equation (1) has two unknowns. What supplies the second relation?

**A:** Diffusion. Take a layer so thick that it acts as a half-space, without hydrogen at the start. Each broken bond releases one atom, so if atoms diffuse with diffusivity $D_1$, the flux into the layer is $J=dN/dt$.

For any species of concentration $c$, apply the Laplace transform in time, with variable $p$ and a tilde for transformed quantities. Since $c=0$ initially, $\partial_tc=D\,\partial_x^2c$ becomes $p\tilde c=D\,\partial_x^2\tilde c$. The solution that decays into the layer is $\tilde c=\tilde c(0)\,e^{-x\sqrt{p/D}}$. The flux condition gives

$$\tilde J=-D\,\partial_x\tilde c\,\big|_{x=0}=\sqrt{Dp}\;\tilde c(0)
\quad\Rightarrow\quad \tilde c(0)=\frac{\tilde J}{\sqrt{Dp}} . \tag{2}$$

Now try $N=At^n$ with $n>0$. Its transform is $A\,\Gamma(n+1)/p^{n+1}$. Because $N(0)=0$, the transform of $dN/dt$ is $p$ times this, $A\,\Gamma(n+1)/p^n$. Equation (2) then gives

$$\tilde H(0)=\frac{A\,\Gamma(n+1)}{\sqrt{D_1}\,p^{\,n+1/2}} .$$

The inverse transform of $p^{-m}$ is $t^{m-1}/\Gamma(m)$, so

$$H(0,t)=\frac{A\,g(n)}{\sqrt{D_1}}\,t^{\,n-1/2},\qquad
g(n)=\frac{\Gamma(n+1)}{\Gamma(n+\tfrac12)} . \tag{3}$$

**Q:** And the exponent for atoms?

**A:** Insert the trial law and (3) into (1):

$$\frac{A^2g(n)}{\sqrt{D_1}}\,t^{\,2n-1/2}=KN_0 .$$

The right side is constant, so $2n-\frac12=0$ and $n=\frac14$. Then $A^2=KN_0\sqrt{D_1}/g(\frac14)$, which gives

$$N=\frac{1}{\sqrt{g(1/4)}}\,(KN_0)^{1/2}(D_1t)^{1/4},\qquad \frac{1}{\sqrt{g(1/4)}}=1.163 . \tag{4}$$

The units agree: $KN_0$ is in m⁻⁵, its root in m$^{-5/2}$, and $(D_1t)^{1/4}$ in m$^{1/2}$, so $N$ is in m⁻².

In physical terms, $N$ is roughly the surface concentration times the diffusion length $\sqrt{D_1t}$. The diffusion length grows as $t^{1/2}$, but $H(0,t)$ falls as $1/N$. Hence $N^2\propto t^{1/2}$.

**Q:** What changes if the hydrogen leaves as molecules?

**A:** The healing species is still atomic, but the mobile one is H₂, with concentration $M$ and diffusivity $D_2$. Assume that pairing at the interface is fast enough to maintain

$$M(0,t)=K_2\,H(0,t)^2 ,$$

with $K_2$ in m³. Assume also that few single atoms escape, that the atoms held at the interface are negligible in number, and that molecules do not split inside the layer. Two broken bonds supply one molecule, so the molecular flux is $\frac12dN/dt$. For $N=Bt^n$, (3) therefore acquires a factor $\frac12$:

$$M(0,t)=\frac{B\,g(n)}{2\sqrt{D_2}}\,t^{\,n-1/2}.$$

Equation (1) gives $H(0,t)=KN_0/N$, so $N^2M(0,t)=K_2(KN_0)^2$. Substitution yields

$$\frac{B^3g(n)}{2\sqrt{D_2}}\,t^{\,3n-1/2}=K_2(KN_0)^2 .$$

Now $3n-\frac12=0$, so $n=\frac16$, and $B^3=2K_2(KN_0)^2\sqrt{D_2}/g(\frac16)$. Thus

$$N=\left[\frac{2}{g(1/6)}\right]^{1/3}K_2^{1/3}(KN_0)^{2/3}(D_2t)^{1/6},\qquad
\left[\frac{2}{g(1/6)}\right]^{1/3}=1.429 . \tag{5}$$

The exponent is smaller because the escaping concentration now falls as $1/N^2$. In the pure laws, $N$ doubles when the elapsed time is multiplied by 16 for atoms and by 64 for molecules.

**Q:** You tried a power and found a power. Perhaps the same equations have other solutions.

**A:** They do not, within a stated class. Solve (2) for $N$ instead. For atoms $\tilde J=p\tilde N$, so $\tilde N=\sqrt{D_1}\,\tilde H(0)/\sqrt p$. For molecules $\tilde J=\frac12p\tilde N$, so $\tilde N=2\sqrt{D_2}\,\tilde M(0)/\sqrt p$. Since $1/\sqrt p$ is the transform of $1/\sqrt{\pi t}$, both cases read

$$N(t)=\frac1{\sqrt\pi}\int_0^t\frac{q(N(s))}{\sqrt{t-s}}\,ds, \tag{6}$$

with $q=\sqrt{D_1}\,KN_0/N$ for atoms and $q=2\sqrt{D_2}\,K_2(KN_0/N)^2$ for molecules. In each case $q$ decreases as $N$ increases.

Let $N_a$ and $N_b$ be two positive solutions whose $q$ is square-integrable on $(0,T)$, and let $\delta q=q(N_a)-q(N_b)$. Subtract their equations, multiply by $\delta q(t)$ and integrate:

$$\int_0^T(N_a-N_b)\,\delta q\,dt=\frac1{2\sqrt\pi}\int_0^T\!\!\int_0^T\frac{\delta q(t)\,\delta q(s)}{\sqrt{|t-s|}}\,ds\,dt .$$

The factor $\frac12$ appears because the integral over $s<t$ is half of the symmetric integral over the square. The left side is not positive, since $\delta q$ and $N_a-N_b$ have opposite signs. The right side is not negative, as two identities show:

$$\frac1{\sqrt{|\tau|}}=\frac1{\sqrt\pi}\int_0^\infty\frac{e^{-\lambda|\tau|}}{\sqrt\lambda}\,d\lambda,\qquad
e^{-\lambda|\tau|}=\frac1\pi\int_{-\infty}^{\infty}\frac{\lambda\cos\omega\tau}{\lambda^2+\omega^2}\,d\omega .$$

With $\tau=t-s$, the double integral of $\delta q(t)\,\delta q(s)\cos\omega(t-s)$ is $\left|\int_0^T\delta q\,e^{i\omega t}dt\right|^2$, and all its weights are positive. Both sides must therefore vanish. Then the Fourier transform of $\delta q$ vanishes, so $\delta q=0$ and $N_a=N_b$.

The power laws belong to this class: $q^2$ varies as $t^{-1/2}$ for atoms and as $t^{-2/3}$ for molecules, and both are integrable at $t=0$.

**Q:** That is uniqueness for the balanced equation. The real kinetics starts linearly. Does it approach your laws?

**A:** The proof does not cover that approach, so I checked it numerically for one set of round model parameters, which stand for no particular material:

- $N_0=10^{16}$ m⁻², $k_F=10^{-2}$ s⁻¹, $k_R=10^{-21}$ m³/s
- $D_1=D_2=10^{-18}$ m²/s, $K_2=10^{-19}$ m³

These give $K=10^{19}$ m⁻³ and $KN_0=10^{35}$ m⁻⁵. The example illustrates the averaged equations, with $D_1$ and $D_2$ describing motion away from the interface. Motion along the interface must be assumed much faster: at 100 s the atomic run has $\sqrt{D_1t}=10$ nm, but its traps are about 165 nm apart. The fast pairing assumed for molecules also needs this rapid sideways motion. The full rate equation was integrated together with the diffusion equation, with neither (1) nor a power law imposed.

At $t=10^4$ s, $Dt=10^{-14}$ m². The atomic law gives

$$N=1.163\times(3.162\times10^{17})\times(3.162\times10^{-4})=1.163\times10^{14}\ \text{m}^{-2},$$

and the molecular law gives

$$N=1.429\times(4.642\times10^{-7})\times(2.154\times10^{23})\times(4.642\times10^{-3})=6.63\times10^{14}\ \text{m}^{-2},$$

with the factors in the order of (4) and (5). The full kinetics gives $1.156\times10^{14}$ and $6.36\times10^{14}$ m⁻².

**Q:** The molecular value is about 4% below its law. Is that numerical error?

**A:** Mostly it is depletion of unbroken bonds. When $N_0$ is raised at fixed $KN_0$ and fixed $k_FN_0$, depletion is removed while (4) and (5) stay the same. Both runs then agree with their laws within 0.1% at $10^4$ s. Their exponents over the last decade are 0.2501 and 0.1671.

The leading correction follows from restoring $N_0-N$ in the balance. For atoms, $NH(0,t)=K(N_0-N)$. Put $N=At^{1/4}+bt^{1/2}$, apply (3) to each term, and multiply by $\sqrt{D_1}$. To first order in $b$ and in $1/N_0$,

$$A^2g(\tfrac14)+Ab\left[g(\tfrac14)+g(\tfrac12)\right]t^{1/4}=\sqrt{D_1}\,KN_0-\sqrt{D_1}\,KA\,t^{1/4}.$$

The constant terms repeat (4), so $\sqrt{D_1}K=A^2g(\frac14)/N_0$. The terms in $t^{1/4}$ then give

$$b=-\frac{A^2}{N_0}\,\frac{g(1/4)}{g(1/4)+g(1/2)} .$$

For molecules, $N^2M(0,t)=K_2K^2(N_0-N)^2$. With $N=Bt^{1/6}+bt^{1/3}$, multiplication by $2\sqrt{D_2}$ gives, to the same order,

$$B^3g(\tfrac16)+B^2b\left[2g(\tfrac16)+g(\tfrac13)\right]t^{1/6}
=2\sqrt{D_2}\,K_2(KN_0)^2\left(1-\frac{2Bt^{1/6}}{N_0}\right).$$

The prefactor on the right equals $B^3g(\frac16)$, so

$$b=-\frac{B^2}{N_0}\,\frac{2g(1/6)}{2g(1/6)+g(1/3)} .$$

Both results have the form

$$N\simeq N_{\rm law}\left(1-s\,\frac{N_{\rm law}}{N_0}\right),\qquad s_{\rm atom}=0.455,\quad s_{\rm mol}=0.634 . \tag{7}$$

Comparing runs with $N_0$ raised 10-fold and 1000-fold, at fixed $KN_0$ and $k_FN_0$, gave 0.455 and 0.632. In the molecular example $N_{\rm law}/N_0=0.066$, so (7) predicts a reduction of $0.634\times0.066=4.2\%$, and the full result lies 4.1% below the law.

**Q:** Does depletion change the measured exponent as well?

**A:** Yes. Taking the logarithm of (7) and differentiating with respect to $\ln t$ gives, to first order,

$$\frac{d\ln N}{d\ln t}\simeq n\left(1-s\,\frac{N_{\rm law}}{N_0}\right).$$

Between $10^3$ and $10^4$ s the depleted runs have exponents 0.249 and 0.161. A fitted value below $\frac16$ therefore need not indicate another diffusing species.

**Q:** When may I start using the power laws?

**A:** Not at $t=0$: there their slope diverges, whereas the kinetics never allows $dN/dt$ to exceed $k_FN_0$. Write either law as $Ct^n$. It meets the linear law at

$$k_FN_0t_c=Ct_c^n\quad\Rightarrow\quad t_c=\left(\frac{C}{k_FN_0}\right)^{1/(1-n)} .$$

On the power law, the neglected term has relative size

$$\frac{dN/dt}{k_FN_0}=\frac{nCt^{n-1}}{k_FN_0}=n\left(\frac{t_c}{t}\right)^{1-n}.$$

In the example $t_c$ is 0.057 s for atoms and 1.5 s for molecules. At 100 s the neglected term is about 0.1% and 0.5%, respectively. The full molecular result at that time is 0.7% below (7). The remaining imbalance is large enough to be a plausible cause, though this attribution was not tested separately.

**Q:** You forbade single atoms to escape in the molecular case. What if they do?

**A:** Let both species leave independently, still without conversion inside the layer. Their contributions to $N$ add, so (6) holds with

$$q=\sqrt{D_1}\,H+2\sqrt{D_2}\,K_2H^2,\qquad H=\frac{KN_0}{N}.$$

The ratio of the molecular to the atomic term is

$$\rho=2K_2H\sqrt{\frac{D_2}{D_1}} .$$

As $N$ grows, $H$ falls and so does $\rho$: the atoms gain weight with time. To estimate the local exponent $n$, neglect the slow variation of the numerical factor in $N\propto\sqrt t\,q$. Since

$$\frac{d\ln q}{d\ln H}=\frac{1+2\rho}{1+\rho},\qquad d\ln H=-d\ln N,$$

we obtain

$$n=\frac12-n\,\frac{1+2\rho}{1+\rho}\quad\Rightarrow\quad n\simeq\frac{1+\rho}{4+6\rho} . \tag{8}$$

This tends to $\frac16$ for large $\rho$ and to $\frac14$ for small $\rho$. A run with $K_2=10^{-21}$ m³, equal diffusivities, depletion removed and $k_FN_0$ raised 100-fold at the same $KN_0$ to shorten the initial transient gave 0.180 between 10 and 100 s and 0.192 between $10^3$ and $10^4$ s. Equation (8), with $\rho$ taken at the geometric mean of $N$ over each interval, gives 0.180 and 0.193.

Equation (8) was derived for instantaneous pairing at the interface. It does not describe times at which pairing still lags behind the escape of hydrogen.

**Q:** Then is your molecular example spoiled at late times?

**A:** Not if the diffusivities are equal: at $10^4$ s, $\rho=30$, so atoms would carry a small share. If atoms were about $30^2=900$ times more mobile than molecules, $\rho$ would be near 1 and (5) would fail.

Depletion can also come first. It lowers $H(0,t)$ to $K(N_0-N)/N$, so $\rho=1$ is reached when $N/(N_0-N)=2K_2K\sqrt{D_2/D_1}$. For the example with equal diffusivities the right side is 2, which gives $N=\frac23N_0$. By then depletion has already spoiled (5).

**Q:** Real layers are finite. What happens when hydrogen reaches the far side?

**A:** That depends on the far boundary. Consider atoms in a layer of thickness $L$, with $N\ll N_0$. If the far side is closed, the concentration becomes uniform after a time of order $L^2/D_1$. Then $N=HL$, and (1) gives

$$\frac{N^2}{L}=KN_0\quad\Rightarrow\quad N=\sqrt{KN_0L}.$$

Growth stops. For $L=10$ nm, $L^2/D_1=100$ s and the plateau is $\sqrt{10^{35}\times10^{-8}}=3.16\times10^{13}$ m⁻². The numerical solution at $10^4$ s, with depletion removed, agrees.

If the far side instead absorbs all arriving hydrogen, the late profile is nearly a straight line and the flux is $D_1H(0,t)/L$. Then

$$\frac{dN}{dt}=\frac{D_1KN_0}{LN}\quad\Rightarrow\quad N^2\simeq\frac{2D_1KN_0t}{L},$$

where terms that grow more slowly than $t$ have been dropped. The exponent rises to $\frac12$ until depletion matters. This limit is derived here but was not run numerically.

**Q:** So if I measure an exponent near $\frac16$, have I shown that molecules diffuse?

**A:** No. You have a value compatible with molecular transport in this model. The exponent alone does not exclude processes outside the model, nor does it show that hydrogen mixes along the interface as the model assumes. Even within the model, the inference requires times well beyond $t_c$, small $N/N_0$, large $\rho$ and a diffusion length well below the layer thickness. In the example that length is 100 nm at $10^4$ s, so a 10 nm layer would not qualify.

A separate check is to vary $KN_0$ at fixed time, with the other parameters held fixed: in the pure laws $N$ scales as its power $\frac12$ for atoms and $\frac23$ for molecules. Depletion shifts these powers. By (7), the molecular example at $10^4$ s gives about 0.64 if $K$ is varied and about 0.68 if $N_0$ is varied.

## Values computed for the example and the checks

```
K = 1.000e+19 m^-3, K*N0 = 1.000e+35 m^-5
N0 = 1.0e+16 m^-2, k_F = 1.0e-02 1/s, k_R = 1.0e-21 m^3/s
D1 = D2 = 1.0e-18 m^2/s, K2 = 1.0e-19 m^3
g(1/6) = 0.68511, g(1/4) = 0.73967
g(1/3) = 0.79110, g(1/2) = 0.88623
smallest kernel eigenvalue (200 unit cells) = 1.2660
--- atomic hydrogen diffuses ---
dimensionless prefactor = 1.1627
linear law meets power law at t = 0.0568 s
t = 1e-3 s: full kinetics / (k_F N0 t) = 0.9986
t = 1e+02 s: N law 3.6769e+13, corrected 3.6707e+13, full 3.6661e+13 m^-2
t = 1e+03 s: N law 6.5385e+13, corrected 6.5191e+13, full 6.5159e+13 m^-2
t = 1e+04 s: N law 1.1627e+14, corrected 1.1566e+14, full 1.1562e+14 m^-2
N_law/N0 at 1e4 s = 0.01163
H(0) = K*N0/N_law at 1e4 s = 8.6004e+20 m^-3
undepleted run / law at 1e4 s = 0.99963
exponent 1e3-1e4 s: undepleted 0.25006, with depletion 0.24905
depletion coefficient s: formula 0.4549, measured 0.4549
time factor for doubling N (pure law) = 16.0
--- molecular hydrogen diffuses ---
dimensionless prefactor = 1.4292
linear law meets power law at t = 1.5350 s
t = 1e-3 s: full kinetics / (k_F N0 t) = 0.9999
t = 1e+02 s: N law 3.0791e+14, corrected 3.0190e+14, full 2.9969e+14 m^-2
t = 1e+03 s: N law 4.5195e+14, corrected 4.3900e+14, full 4.3869e+14 m^-2
t = 1e+04 s: N law 6.6337e+14, corrected 6.3547e+14, full 6.3604e+14 m^-2
N_law/N0 at 1e4 s = 0.06634
H(0) = K*N0/N_law at 1e4 s = 1.5075e+20 m^-3
undepleted run / law at 1e4 s = 0.99954
exponent 1e3-1e4 s: undepleted 0.16706, with depletion 0.16132
depletion coefficient s: formula 0.6340, measured 0.6321
time factor for doubling N (pure law) = 64.0
rho in molecular example at 1e4 s if D1 = D2: 30.15
--- both species escape, K2 = 1.0e-21 m^3, no depletion ---
1e+01-1e+02 s: rho = 3.359, exponent 0.1799, estimate 0.1805
1e+03-1e+04 s: rho = 1.429, exponent 0.1920, estimate 0.1932
--- closed layer, L = 10.0 nm, atoms, no depletion ---
diffusion length sqrt(D t) at 1e4 s = 100.0 nm
filling time L^2/D = 100.0 s
plateau: formula 3.1623e+13, full 3.1623e+13 m^-2
```
